\section*{Coupling for Unit Transmission Through Two Degenerate Traps in Series}

\section*{Problem}

An electron crosses a thin oxide through two traps, A and B. Trap A couples to the left contact, trap B to the right contact, and a real matrix element $t>0$ joins the traps. Both have bare energy $e_0$. Each contact, acting alone on its trap, makes the trap population decay as $e^{-\Gamma\tau/\hbar}$, where $\tau$ is time. Treat the electrons as coherent and non-interacting, the trap orbitals as orthogonal, and each contact as one channel with a band much wider than $\Gamma$ and $t$. Ignore paths that bypass the traps.

\begin{enumerate}
\item Derive the transmission $T(E)$ and find the coupling that gives $T(e_0)=1$.
\item Determine whether a smaller coupling can give unit transmission at another energy, and describe the line shape on either side of the threshold.
\item Find how unequal linewidths and a detuning of the traps change the result.
\item Apply the result to a metal--HfO$_2$--metal test stack with a trap depth of $1.5$ eV, tunnelling mass $0.2\,m_0$ and trap--contact distance $x=0.5$ nm. Use $\Gamma=\Gamma_0e^{-2\kappa x}$ and $t=t_0e^{-\kappa d}$, where $d$ is the trap spacing and $\Gamma_0=t_0=1000$ meV. Find the threshold spacing and assess the neglected effects.
\end{enumerate}

\section*{Solution}

\subsection*{1. Transmission and the matching condition}

Represent each contact by a semi-infinite chain with hopping $-J$ and site energy $e_0$. Write $\varepsilon=E-e_0=-2J\cos k$. The left chain occupies $n\le0$ and the right chain $n\ge1$; their end sites couple to A and B through $v_L$ and $v_R$. For a wave incident from the left,
\begin{equation}
\psi_n=e^{ikn}+r e^{-ikn}\quad(n\le0),\qquad
\psi_n=\mathcal{T}e^{ik(n-1)}\quad(n\ge1).
\end{equation}
Let $a$ and $b$ be the trap amplitudes. The equation at the left end site is $\varepsilon\psi_0=-J\psi_{-1}+v_La$. The left wave, continued to $n=1$, also obeys $\varepsilon\psi_0=-J(\psi_{-1}+\psi_1)$. Subtracting the two gives $-J\psi_1=v_La$ for the continued wave, or
\begin{equation}
e^{ik}+re^{-ik}=-\frac{v_L}{J}a .
\end{equation}
For energies near the centre of a wide band, $k\simeq\pi/2$ and $e^{ik}\simeq i$. Then
\begin{equation}
r=1-i\frac{v_L}{J}a,\qquad \psi_0=1+r=2-i\frac{v_L}{J}a .
\label{eq:r}
\end{equation}
The same argument on the right, with the outgoing wave continued to $n=0$, gives $\mathcal{T}e^{-ik}=-v_Rb/J$, hence $\mathcal{T}=-iv_Rb/J$.

Now allow trap energies $e_0+\delta_A$ and $e_0+\delta_B$, which part 3 will need. The trap equations are
\begin{align}
(\varepsilon-\delta_A)a&=tb+v_L\psi_0,\\
(\varepsilon-\delta_B)b&=ta+v_R\mathcal{T}.
\end{align}
Define $\Gamma_{L,R}=2v_{L,R}^2/J$. Inserting $\psi_0$ and $\mathcal{T}$ yields
\begin{align}
(\varepsilon-\delta_A+i\Gamma_L/2)a-tb&=2v_L,\\
(\varepsilon-\delta_B+i\Gamma_R/2)b&=ta.
\label{eq:b}
\end{align}
Each contact therefore adds $-i\Gamma_{L,R}/2$ to its trap energy. Without an incident wave an isolated trap amplitude decays as $e^{-\Gamma\tau/2\hbar}$ and its population as $e^{-\Gamma\tau/\hbar}$, so $\Gamma$ is the full linewidth of the problem statement.

Eliminating $a$ gives $b=2v_Lt/D$, where
\begin{equation}
D=(\varepsilon-\delta_A+i\Gamma_L/2)(\varepsilon-\delta_B+i\Gamma_R/2)-t^2 .
\end{equation}
The two chains have the same group velocity, so the transmission is
\begin{equation}
T=|\mathcal{T}|^2=\frac{v_R^2}{J^2}\frac{4v_L^2t^2}{|D|^2}
=\frac{\Gamma_L\Gamma_Rt^2}{|D|^2}.
\label{eq:general}
\end{equation}

For degenerate traps and equal linewidths, $D=\varepsilon^2-\Gamma^2/4-t^2+i\varepsilon\Gamma$. At $\varepsilon=0$,
\begin{equation}
T(e_0)=\frac{\Gamma^2t^2}{(t^2+\Gamma^2/4)^2}.
\end{equation}
Since $(t^2+\Gamma^2/4)^2-\Gamma^2t^2=(t^2-\Gamma^2/4)^2$,
\begin{equation}
1-T(e_0)=\left(\frac{t^2-\Gamma^2/4}{t^2+\Gamma^2/4}\right)^2 .
\end{equation}
This vanishes for one positive coupling:
\begin{equation}
\boxed{t=\Gamma/2}.
\end{equation}
If the symbol $\Gamma$ denoted the half-width instead, the same physical condition would read $t=\Gamma$.

The condition is a matching of escape rates. At $\varepsilon=0$, Eq.~\eqref{eq:b} gives $b=ta/(i\Gamma/2)$, so that $tb=-i(2t^2/\Gamma)a$. Trap B and its contact thus give trap A an additional width $4t^2/\Gamma$. Setting this equal to the width $\Gamma$ due to the left contact gives $t=\Gamma/2$. The wave re-emitted by A to the left then cancels the wave reflected at the end of the contact, and $r=0$ in Eq.~\eqref{eq:r}.

\subsection*{2. Why this coupling is the threshold}

Expanding the squared denominator and regrouping,
\begin{align}
|D|^2&=(\varepsilon^2-\Gamma^2/4-t^2)^2+\varepsilon^2\Gamma^2\nonumber\\
&=\varepsilon^4+2\varepsilon^2(\Gamma^2/4-t^2)+(\Gamma^2/4+t^2)^2\nonumber\\
&=(\varepsilon^2-t^2+\Gamma^2/4)^2+\Gamma^2t^2 .
\end{align}
The last line uses $(\Gamma^2/4+t^2)^2=(\Gamma^2/4-t^2)^2+\Gamma^2t^2$. Therefore
\begin{equation}
T(E)=\frac{\Gamma^2t^2}{(\varepsilon^2-t^2+\Gamma^2/4)^2+\Gamma^2t^2}.
\end{equation}
Unit transmission requires $\varepsilon^2=t^2-\Gamma^2/4$, which leaves three cases.

\begin{itemize}
\item For $0<t<\Gamma/2$ there is no real solution. The denominator grows with $\varepsilon^2$, so there is one peak, at $e_0$, and it lies below one.
\item For $t=\Gamma/2$ the peak reaches one at $e_0$.
\item For $t>\Gamma/2$ there are two unit peaks at $\varepsilon=\pm\sqrt{t^2-\Gamma^2/4}$, with a dip at $e_0$.
\end{itemize}

Hence $\Gamma/2$ is also the smallest coupling that gives unit transmission at any energy. At threshold,
\begin{equation}
T(E)=\frac{1}{1+4\varepsilon^4/\Gamma^4}.
\end{equation}
The quadratic term is absent, so the peak has a flat top. It falls to one half at $|\varepsilon|=\Gamma/\sqrt2$, and its full width is $\sqrt2\,\Gamma$. The peaks merge here even though the complex trap energies, $e_0\pm t-i\Gamma/2$, still differ by $2t=\Gamma$.

Couplings on opposite sides of the threshold can transmit equally at $e_0$. With $s=2t/\Gamma$,
\begin{equation}
T(e_0)=\frac{4s^2}{(1+s^2)^2}=\left(\frac{2}{s+1/s}\right)^2
=\operatorname{sech}^2(\ln s),
\label{eq:sech}
\end{equation}
which is unchanged by $s\to1/s$. Half and twice the threshold coupling both give $T(e_0)=0.64$. They differ away from $e_0$: the weaker coupling never reaches unit transmission, whereas the stronger one reaches it at two energies. For $t\to0$ and for $t\to\infty$, $T(e_0)$ tends to zero.

\subsection*{3. Unequal linewidths and detuning}

For degenerate traps with unequal linewidths, $D=-(\Gamma_L\Gamma_R/4+t^2)$ at $\varepsilon=0$. Equation~\eqref{eq:general} then gives
\begin{equation}
1-T(e_0)=\left(\frac{t^2-\Gamma_L\Gamma_R/4}{t^2+\Gamma_L\Gamma_R/4}\right)^2,
\qquad t=\frac{\sqrt{\Gamma_L\Gamma_R}}{2}\ \text{ for }\ T(e_0)=1 .
\end{equation}
Equal linewidths are thus not necessary for unit transmission at $e_0$. They are necessary for unit transmission at any other energy, because expanding $|D|^2$ for degenerate traps gives
\begin{equation}
|D|^2-\Gamma_L\Gamma_Rt^2=\left(\varepsilon^2-t^2+\frac{\Gamma_L\Gamma_R}{4}\right)^2+\frac{\varepsilon^2(\Gamma_L-\Gamma_R)^2}{4}.
\end{equation}
For $\Gamma_L\ne\Gamma_R$ this vanishes only at $\varepsilon=0$ and $t=\sqrt{\Gamma_L\Gamma_R}/2$, so a larger coupling no longer gives unit peaks.

Detuning is different. Take equal linewidths and $\delta_A=-\delta_B=\Delta/2$. The product of the two trap factors is $(\varepsilon+i\Gamma/2)^2-\Delta^2/4$, so $t^2$ in $D$ is replaced by $t^2+\Delta^2/4$. The regrouping of part 2 gives
\begin{equation}
|D|^2=\left(\varepsilon^2-t^2-\frac{\Delta^2}{4}+\frac{\Gamma^2}{4}\right)^2
+\Gamma^2\left(t^2+\frac{\Delta^2}{4}\right).
\end{equation}
This exceeds $\Gamma^2t^2$ whenever $\Delta\ne0$, so for equal linewidths $T<1$ at every energy and for every coupling. When $t^2+\Delta^2/4\ge\Gamma^2/4$ the largest value over energy is $4t^2/(4t^2+\Delta^2)$, which approaches one for $t\gg|\Delta|$. The bound $T<1$ is not a general rule for detuned traps: if the linewidths also differ, a suitable energy and coupling can restore $T=1$. For equal linewidths with $t$ held at $\Gamma/2$, the value at the mean trap energy is
\begin{equation}
T(e_0)=\frac{\Gamma^4/4}{(\Gamma^2/2+\Delta^2/4)^2}
=\left(1+\frac{\Delta^2}{2\Gamma^2}\right)^{-2}.
\end{equation}
The first bracket in $|D|^2$ vanishes at $\varepsilon=\pm\Delta/2$, which gives the largest transmission over energy,
\begin{equation}
T_{\max}=\frac{\Gamma^2/4}{\Gamma^2/4+\Delta^2/4}=\frac{\Gamma^2}{\Gamma^2+\Delta^2}.
\end{equation}

\subsection*{4. The HfO$_2$ stack}

For a barrier $\phi=1.5$ eV, $\kappa=\sqrt{2m\phi}/\hbar=2.806\ \mathrm{nm}^{-1}$. The linewidth and threshold coupling are
\begin{equation}
\Gamma=1000\,e^{-2(2.806)(0.5)}\ \mathrm{meV}=60.4\ \mathrm{meV},
\qquad t=\Gamma/2=30.2\ \mathrm{meV}.
\end{equation}
Setting $t_0e^{-\kappa d}=\tfrac12\Gamma_0e^{-2\kappa x}$ and taking logarithms,
\begin{equation}
d=2x+\frac{\ln(2t_0/\Gamma_0)}{\kappa}
=1.0+\frac{0.693}{2.806}=1.25\ \mathrm{nm}.
\end{equation}
The oxide thickness is $2x+d=2.25$ nm, and the full width of the peak is $\sqrt2\,\Gamma=85.5$ meV.

\paragraph{Geometry and barrier.}
Increasing only $d$ by $0.1$ nm multiplies $s$ by $e^{-0.281}$, and Eq.~\eqref{eq:sech} gives $T(e_0)=0.925$. Changing the mass to $0.1\,m_0$ at fixed distances and prefactors gives $0.960$. The energy dependence of $\kappa$ changes $\Gamma$ by about $6\%$ of its value across one linewidth. The losses for the changed spacing and mass are modest because $1-T(e_0)=\tanh^2(\ln s)$ is quadratic in a small $\ln s$. The mass change alters $t$ and $\Gamma$ strongly, but $s=(2t_0/\Gamma_0)e^{-\kappa(d-2x)}$ rises only to about 1.2, because $d$ is close to $2x$ in this example.

\paragraph{Temperature.}
Place the Fermi level at $e_0$. The linear conductance is $(2e^2/h)\int T(E)(-\partial f/\partial E)\,dE$, where $f$ is the Fermi function and the factor 2 counts spin. At 300 K, $k_BT_{\rm th}=25.9$ meV, where $T_{\rm th}$ is the temperature, and the averaged transmission is $0.671$. The conductance falls from $77.5\ \mu$S at zero temperature to $52.0\ \mu$S.

\paragraph{Field.}
A field of 1 MV/cm is 100 mV/nm, so it detunes the traps by $\Delta\simeq100\times1.25=125$ meV. With $\Gamma$ and $t$ held fixed, part 3 gives $T=0.102$ at the mean trap energy and at best $0.190$ at any energy. The tilted barrier also makes the linewidths unequal, and $t$ depends on energy. In a WKB estimate the changed linewidths alone raise the best value by $0.01$--$0.03$, depending on the energy at which they are evaluated; with the energy dependence of $t$ included the total rise is about $0.05$. The value at the mean energy hardly changes. A field of $0.44$ MV/cm already halves the transmission at the mean energy. The 1 MV/cm field is about a quarter of a rough breakdown field of 4 MV/cm.

\paragraph{Bypass paths.}
The direct tunnelling exponential is $e^{-2\kappa(2x+d)}=3.3\times10^{-6}$. Its square root, about $2\times10^{-3}$, sets the scale of the amplitude that could interfere with the trap path, apart from an unknown prefactor. Each trap may also couple to its far contact, with amplitude ratio $e^{-\kappa d}=0.030$. In a mirror-symmetric stack the far and near couplings have the same relative sign at both contacts; for either choice of that sign, the change of $T(e_0)$ is negligible.

\paragraph{Lattice and charge.}
Take a rough phonon energy $\hbar\omega=50$ meV and Huang--Rhys factor $S=10$, which correspond to a relaxation energy $S\hbar\omega=500$ meV. For linear coupling to a thermal oscillator, the rms level shift is
\begin{equation}
\sigma=\hbar\omega\sqrt{S\coth(\hbar\omega/2k_BT_{\rm th})}=183\ \mathrm{meV}.
\end{equation}
Averaging $T(e_0)$ over independent Gaussian shifts of the two traps gives $0.084$. This treats the lattice as frozen during transit, although $\hbar\omega$ is comparable with $\Gamma$, so $0.084$ is only a rough estimate. Averaging $|\mathcal{T}|^2$ counts electrons that exchange energy with the lattice as well as those that do not, so the elastic part alone is smaller. Treating the two oscillators quantum mechanically for a single electron gives about $0.06$ in total, of which about $0.006$ is elastic. The value refers to one incident energy and is not the total current. Without screening by the metals, the Coulomb energy between electrons on different traps is about 58 meV for the static relative permittivity of 20, and about 260 meV for the optical value 4.5. A rough on-site estimate, with orbital radius $1/\kappa$ and optical permittivity 4.5, is 0.9 eV. Both use $e^2/(4\pi\epsilon_0\epsilon_r\ell)$, with $\ell$ the relevant distance. For an orbital proportional to $e^{-\kappa r}$ the on-site energy is $5/8$ of this estimate, about 0.56 eV. Screening by the nearby metals lowers both Coulomb energies; point image charges reduce the on-site value to roughly 0.23 eV. These on-site values are for an unrelaxed lattice. With the linear coupling above, full relaxation lowers the on-site energy by $2S\hbar\omega=1$ eV, which would make it negative. Two orbitals of this form also overlap, by $(1+R+R^2/3)e^{-R}=0.26$ with $R=\kappa d$. Call this overlap $\lambda$. The effective coupling then becomes $t-\lambda\varepsilon$, which leaves $T(e_0)$ unchanged if $t$ denotes the effective coupling at $e_0$, but skews the peak. Unit transmission now requires $(t-\lambda\varepsilon)^2=\varepsilon^2+\Gamma^2/4$. This has real roots for $t\ge(\Gamma/2)\sqrt{1-\lambda^2}$, so the threshold of part 2 drops by about $3\%$, and at $t=\Gamma/2$ a second unit point lies about 17 meV from $e_0$.

\paragraph{Comparison with a real oxide.}
The depth, mass and phonon parameters are rough values for vacancy-like traps in HfO$_2$; the prefactors and trap positions are chosen. The linewidth is large because the traps lie close to the metals: another 0.5 nm to each contact would multiply $\Gamma$ by about $0.06$. The assumption under most strain is that of rigid, independent one-electron levels. In the estimates above, frozen lattice disorder alone lowers the mean transmission at $e_0$ from 1 to about 0.08, and the unrelaxed on-site Coulomb energy remains several times $\Gamma$ after image screening, so the non-interacting conductance is not a prediction for a real device. The reductions were found one at a time and should not be multiplied. The condition $t=\Gamma/2$ remains the matching rule for coherent, degenerate and non-interacting traps with equal linewidths. The numerical output below gives the main values used here.

\section*{Table of computed values}
\begin{verbatim}
Decay rate / (Gamma/hbar), chain test: 1.0051
Optimum t/Gamma from wave equations: 0.500000
Transmission at that optimum: 1.000000
Largest line-shape difference: 2.3e-04
Optimum t/Gamma_L for Gamma_R = Gamma_L/4: 0.250000
Input trap depth: 1.5 eV
Input tunnelling mass: 0.2 m0
Input trap-contact distance: 0.5 nm
Input prefactors Gamma0, t0: 1000, 1000 meV
Decay constant kappa: 2.806 1/nm
Linewidth Gamma: 60.44 meV
Threshold coupling t: 30.22 meV
Threshold trap spacing: 1.247 nm
Total oxide thickness: 2.247 nm
Ideal transmission at bare energy: 1.000000
Full width of flat-topped peak: 85.5 meV
T at bare energy, t = 15.11 meV: 0.6400
T at bare energy, t = 60.44 meV: 0.6400
Unit peaks at t = Gamma: +/- 52.4 meV
Peak separation at t = Gamma: 104.7 meV
Level splitting 2t at t = Gamma: 120.9 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Thermally averaged transmission: 0.671
Ideal zero-temperature conductance, two spins: 77.48 uS
Thermally averaged conductance: 52.0 uS
Field: 1.0 MV/cm
Rough breakdown field: 4 MV/cm
Field / breakdown field: 0.25
Field detuning: 124.7 meV
T at mean trap energy with field: 0.102
Best T over energy with field: 0.190
Field that halves T at mean energy: 0.441 MV/cm
Rough phonon energy: 50 meV
Rough Huang-Rhys factor: 10
Lattice relaxation energy: 500 meV
Thermal level spread (rms): 183 meV
Frozen-lattice mean T at bare energy: 0.084
Rough static, optical permittivity: 20.0, 4.5
Coulomb energy between traps: 58 meV
On-site Coulomb estimate: 898 meV
Far/near contact amplitude ratio: 0.0302
T with far contacts, two signs: 1.00000, 1.00000
Direct tunnelling exponential: 3.3e-06
Relative change of Gamma across its width: 0.057
T at bare energy if mass is 0.1 m0: 0.960
T at bare energy, spacing +0.1 nm: 0.925
\end{verbatim}
